\section*{Chemical Potential of a GaAs Subband at 0 K and 300 K}

\section{The problem}

Electrons in a GaAs quantum well are free to move in the plane of the well, while their motion across it is quantized. Each quantized state of the transverse motion carries a band of in-plane energies, called a subband. Suppose that all the electrons are in the lowest subband, with sheet density $n=10^{12}\ \mathrm{cm^{-2}}$. The in-plane energy is
\begin{equation}
E=\frac{\hbar^2k^2}{2m},\qquad m=0.067\,m_e,
\label{eq:band}
\end{equation}
where $k$ is the length of the in-plane wave vector and $m_e$ is the free-electron mass. The zero of energy is the bottom of the subband, not the bottom of the bulk conduction band. Each $k$ state holds two electrons, one for each spin.

The electrons are in thermal equilibrium at temperature $T$, and $k_B$ is Boltzmann's constant. The probability that a state of energy $E$ is occupied is
\begin{equation}
f(E)=\frac{1}{1+e^{(E-\mu)/k_BT}} ,
\label{eq:fermi}
\end{equation}
where $\mu$ is the chemical potential. It is also called the Fermi level. Here $E_0$ denotes its value at $T=0$, and $\eta=\mu/k_BT$. The density and the mass are held fixed as the temperature changes.

\begin{enumerate}
\item[(a)] Show that
\begin{equation}
n=\frac{mk_BT}{\pi\hbar^2}\,\ln\left(1+e^{\eta}\right).
\label{eq:density}
\end{equation}
\item[(b)] Find $E_0$ as a formula and in meV.
\item[(c)] Solve Eq.~\eqref{eq:density} for $\mu$ and evaluate it at 300 K.
\item[(d)] Does $\mu$ rise or fall on heating? Explain the direction physically, and find how $\mu$ departs from $E_0$ at low temperature.
\item[(e)] What would Boltzmann statistics give for $\mu$ at 300 K, and when is that approximation justified?
\end{enumerate}

\section{Hints}

\begin{enumerate}
\item[(a)] Put the electrons in a large square with periodic boundary conditions and count the allowed wave vectors inside a circle. You should find that the number of states per unit energy does not depend on energy. For the remaining integral, differentiate $\ln(1+e^{(\mu-E)/k_BT})$ with respect to $E$.
\item[(b)] At $T=0$ the Fermi function is a step. No logarithm is needed.
\item[(c)] Divide by the prefactor before doing anything else, then exponentiate. The combination $n\pi\hbar^2/m$ is an energy you already know from (b).
\item[(d)] Compare the filled states above $\mu$ with the empty states below it. Ask what would happen if the constant density of states continued below $E=0$.
\item[(e)] Boltzmann statistics replaces $f$ by $e^{(\mu-E)/k_BT}$. Look at the state where this replacement is worst.
\end{enumerate}

\section{Full solution}

\subsection*{(a) From counting states to the density}

In a square of side $L$ with periodic boundary conditions, each component of the wave vector is a multiple of $2\pi/L$. There is therefore one allowed wave vector per area $(2\pi/L)^2$ of the $k$ plane. The states with energy below $E$ lie in a circle of radius $k=\sqrt{2mE}/\hbar$. Including the factor 2 for spin, their number per unit area of the sample is
\begin{equation}
\frac{2}{L^2}\,\frac{\pi k^2}{(2\pi/L)^2}
=\frac{k^2}{2\pi}
=\frac{1}{2\pi}\,\frac{2mE}{\hbar^2}
=\frac{m}{\pi\hbar^2}\,E .
\label{eq:count}
\end{equation}
Replacing a count of points by an area neglects the unevenness at the rim of the circle, which becomes relatively unimportant for large $L$. The derivative with respect to $E$ is the density of states,
\begin{equation}
D=\frac{m}{\pi\hbar^2}\qquad (E>0),
\label{eq:dos}
\end{equation}
and there are no states for $E<0$. It is constant because the area of the circle grows as $k^2$, and so does the energy.

The electron density is the density of states times the occupation, summed over energy:
\begin{equation}
n=D\int_0^\infty\frac{dE}{1+e^{(E-\mu)/k_BT}} .
\label{eq:integral}
\end{equation}
To find an antiderivative, consider
\begin{equation}
F(E)=-k_BT\,\ln\left(1+e^{(\mu-E)/k_BT}\right).
\end{equation}
The inner exponential contributes a factor $-1/k_BT$ on differentiation, which cancels the prefactor $-k_BT$:
\begin{equation}
\frac{dF}{dE}
=\frac{e^{(\mu-E)/k_BT}}{1+e^{(\mu-E)/k_BT}}
=\frac{1}{e^{(E-\mu)/k_BT}+1}=f(E).
\end{equation}
The second equality follows on multiplying numerator and denominator by $e^{(E-\mu)/k_BT}$. At the upper limit the exponential vanishes and $F(\infty)=-k_BT\ln 1=0$. Hence
\begin{equation}
n=D\,[F(\infty)-F(0)]=Dk_BT\,\ln\left(1+e^{\mu/k_BT}\right),
\end{equation}
which is Eq.~\eqref{eq:density}.

\subsection*{(b) Zero temperature}

At $T=0$ every state below $E_0$ is full and every state above it is empty. The integral in Eq.~\eqref{eq:integral} is then the length of the filled energy interval, so $n=DE_0$ and
\begin{equation}
E_0=\frac{n}{D}=\frac{\pi\hbar^2n}{m}.
\label{eq:e0}
\end{equation}

With SI constants, Eq.~\eqref{eq:dos} gives $D$ in $\mathrm{J^{-1}\,m^{-2}}$. Multiplying by the number of joules in one meV, and by $10^{-4}$ to pass from $\mathrm{m^{-2}}$ to $\mathrm{cm^{-2}}$, gives
\begin{equation}
D=2.799\times10^{10}\ \mathrm{meV^{-1}\,cm^{-2}} .
\end{equation}
Therefore
\begin{equation}
E_0=\frac{10^{12}\ \mathrm{cm^{-2}}}{2.799\times10^{10}\ \mathrm{meV^{-1}\,cm^{-2}}}
=35.73\ \mathrm{meV},
\end{equation}
or about 36 meV ($5.7\times10^{-21}$ J).

\subsection*{(c) Inversion and the value at 300 K}

Divide Eq.~\eqref{eq:density} by $Dk_BT$ and define the dimensionless number
\begin{equation}
x=\frac{n}{Dk_BT}=\frac{E_0}{k_BT}.
\label{eq:x}
\end{equation}
It compares the zero-temperature Fermi energy with the thermal energy. The equation to solve is $x=\ln(1+e^\eta)$. Exponentiating both sides and subtracting 1 gives
\begin{equation}
e^x=1+e^\eta,\qquad e^\eta=e^x-1 .
\label{eq:expeta}
\end{equation}
Since $x>0$, the right-hand side is positive and its logarithm exists. Each step can be reversed, so there is one solution:
\begin{equation}
\mu=k_BT\,\ln\left(e^{E_0/k_BT}-1\right).
\label{eq:mu1}
\end{equation}
A second form follows by taking out the large exponential. With $e^x-1=e^x(1-e^{-x})$ and $k_BT\,x=E_0$,
\begin{equation}
\mu=E_0+k_BT\,\ln\left(1-e^{-E_0/k_BT}\right).
\label{eq:mu2}
\end{equation}
This form shows that $\mu\to E_0$ as $T\to0$, in agreement with (b). It is also the safer one for computation at very low temperature, where $e^{E_0/k_BT}$ can exceed the range of a computer's numbers; for the present $E_0$ and double precision this happens below about 0.6 K.

At 300 K the thermal energy is $k_BT=25.852$ meV. The arithmetic is
\begin{align}
Dk_BT&=7.2355\times10^{11}\ \mathrm{cm^{-2}},\\
x&=\frac{10^{12}}{7.2355\times10^{11}}=1.3821,\\
e^x-1&=3.9832-1=2.9832,\\
\eta&=\ln 2.9832=1.0930,\\
\mu&=1.0930\times25.852\ \mathrm{meV}=28.26\ \mathrm{meV},
\end{align}
or about 28 meV ($4.5\times10^{-21}$ J). The numerical check checks this value without using Eq.~\eqref{eq:density}: it fills the explicit plane-wave states of a finite square according to Eq.~\eqref{eq:fermi} and searches for the $\mu$ that gives the right number of electrons.

The extra digits serve to make the arithmetic traceable. A mass quoted as 0.067 is uncertain by up to 0.0005, or 0.7 percent, from rounding alone. Since $E_0\propto1/m$, this is an uncertainty of about 0.3 meV in $E_0$. For $\mu$ at fixed $T$, Eq.~\eqref{eq:mu1} gives
\begin{equation}
\frac{\partial\mu}{\partial E_0}=\frac{e^x}{e^x-1}=\frac{3.9832}{2.9832}=1.34,
\end{equation}
so the corresponding uncertainty in $\mu$ is about 0.4 meV. Whole meV are the appropriate precision for the answers within this model. For a real GaAs well the uncertainty is larger. The mass depends on temperature, and a value of 0.063, as commonly quoted near room temperature, gives $E_0=38$ meV and $\mu=31$ meV at 300 K. The band is also not exactly parabolic: a dispersion $E(1+\alpha E)=\hbar^2k^2/2m$ with $\alpha=0.64\ \mathrm{eV^{-1}}$ lowers $\mu$ at 300 K by 2 to 4 meV, depending on the confinement energy.

\subsection*{(d) Why the chemical potential falls}

Between 0 K and 300 K, $\mu$ has fallen by 7.47 meV. The sign holds at every temperature. In Eq.~\eqref{eq:mu2} the argument of the logarithm lies between 0 and 1, so $\mu<E_0$ for $T>0$. For the slope, use $dx/dT=-x/T$ at fixed $n$:
\begin{align}
\frac{d\mu}{dT}
&=k_B\ln(1-e^{-x})+k_BT\,\frac{e^{-x}}{1-e^{-x}}\left(-\frac{x}{T}\right)\nonumber\\
&=k_B\left[\ln(1-e^{-x})-\frac{x}{e^x-1}\right]<0 .
\end{align}
Both terms in the bracket are negative. At 300 K the slope is $-0.065$ meV/K.

The physical reason lies in the bottom edge of the subband. Take $\mu>0$, as at 300 K. Split the integral in Eq.~\eqref{eq:integral} at $\mu$, and write $f=1-(1-f)$ below it:
\begin{equation}
E_0=\frac nD=\mu-\int_0^\mu(1-f)\,dE+\int_\mu^\infty f\,dE .
\label{eq:balance}
\end{equation}
The first integral counts the states emptied below $\mu$, and the second counts the states filled above it, both in units of $D$. The Fermi function treats the two sides alike. For an energy distance $s$ from $\mu$,
\begin{equation}
1-f(\mu-s)=1-\frac{1}{1+e^{-s/k_BT}}
=\frac{e^{-s/k_BT}}{1+e^{-s/k_BT}}
=\frac{1}{e^{s/k_BT}+1}=f(\mu+s).
\label{eq:symmetry}
\end{equation}
Hence the last integral in Eq.~\eqref{eq:balance} equals $\int_{-\infty}^{\mu}(1-f)\,dE$. After subtraction of the part from 0 to $\mu$, what remains is
\begin{equation}
E_0-\mu=\int_{-\infty}^0(1-f)\,dE .
\label{eq:tail}
\end{equation}

If the constant density of states had no lower edge, filled states above $\mu$ and emptied states below it would balance, and $\mu$ would not move. The real subband has no states below $E=0$. The part of the empty-state tail that would lie there is missing, and without a shift of $\mu$ there would be too many electrons. The chemical potential must drop to keep $n$ fixed, and Eq.~\eqref{eq:tail} says that the drop equals the missing tail, evaluated with the actual, lowered $\mu$ and not with $\mu=E_0$. Numerical integration of this tail at 300 K gives 7.474 meV, the same as the difference between $E_0$ and $\mu$.

At low temperature the edge lies many $k_BT$ below $\mu$, and the missing tail is tiny. For $e^{-x}\ll1$ the expansion $\ln(1-y)\approx-y$ turns Eq.~\eqref{eq:mu2} into
\begin{equation}
\mu\approx E_0-k_BT\,e^{-E_0/k_BT}.
\end{equation}
The correction is exponentially small and contains no separate term in $T^2$. At 77 K this estimate gives a drop of 0.0304 meV, and the full formula gives 0.0305 meV. At liquid-nitrogen temperature $\mu$ is thus still practically equal to $E_0$.

\subsection*{(e) The Boltzmann estimate}

If $e^{(E-\mu)/k_BT}\gg1$ for every state, the 1 in the denominator of Eq.~\eqref{eq:fermi} can be dropped. The density becomes
\begin{equation}
n\approx D\int_0^\infty e^{(\mu-E)/k_BT}\,dE=Dk_BT\,e^{\mu/k_BT},
\end{equation}
and the corresponding chemical potential is
\begin{equation}
\mu_B=k_BT\,\ln x .
\end{equation}
At 300 K this gives $25.852\ \mathrm{meV}\times\ln1.3821=8.37$ meV, which is 19.9 meV below the result of Fermi statistics.

The condition is hardest to meet at the bottom of the subband, where the occupation is highest. From Eq.~\eqref{eq:expeta},
\begin{equation}
f(0)=\frac{e^\eta}{1+e^\eta}=\frac{e^x-1}{e^x}=1-e^{-x}.
\label{eq:bottom}
\end{equation}
Boltzmann statistics needs $f(0)\ll1$, and therefore $x\ll1$, or $k_BT\gg E_0$. Here $f(0)=0.75$ at 300 K, so the bottom state is mostly full and the gas is far from the Boltzmann regime. The approximation ignores the limit of one electron per state. It puts too many electrons in the low states for a given $\mu$, and so needs too low a $\mu$ to reach the given density.

The size of the error can be written in closed form. Using $e^x-1=2e^{x/2}\sinh(x/2)$,
\begin{align}
\mu-\mu_B
&=k_BT\,\ln\frac{e^x-1}{x}
=k_BT\,\ln\left[e^{x/2}\,\frac{\sinh(x/2)}{x/2}\right]\nonumber\\
&=\frac{E_0}{2}+k_BT\,\ln\frac{\sinh(x/2)}{x/2}.
\label{eq:boltzerror}
\end{align}
Since $\sinh u>u$ for $u>0$, the error exceeds $E_0/2=17.9$ meV at every finite temperature. For small $x$ the series $\sinh u/u\approx1+u^2/6$ with $u=x/2$ makes the last term approximately $k_BT\,x^2/24=E_0^2/(24k_BT)$, which vanishes as $T\to\infty$. The error in meV therefore tends to $E_0/2$ and not to zero. What becomes small is its ratio to $k_BT$, which tends to $x/2$. That ratio is the relevant one, because occupations depend on $\mu/k_BT$.

\section{Two variations}

\subsection*{Variation 1: when does $\mu$ reach the subband bottom?}

\textit{Keep the density and the mass, and find the temperature at which $\mu=0$. What does a negative $\mu$ mean?}

Setting $\eta=0$ in Eq.~\eqref{eq:expeta} gives $e^x=2$, so $x=\ln2$ and
\begin{equation}
T_\times=\frac{E_0}{k_B\ln2}.
\end{equation}
Because $x$ is proportional to $1/T$ at fixed density, the value follows from the one at 300 K:
\begin{equation}
T_\times=300\ \mathrm{K}\times\frac{1.3821}{\ln2}=598\ \mathrm{K}.
\end{equation}
At this temperature Eq.~\eqref{eq:bottom} gives $f(0)=1/2$. Above it, $\mu$ lies below every state of the subband, and every state is less than half full. Nothing abrupt happens at the crossing, since Eq.~\eqref{eq:mu1} is smooth there. At 1000 K the formula gives $\mu=-57$ meV, with the same number of electrons spread thinly over a wider range of energies.

These high-temperature values belong to the model with one parabolic subband, a fixed mass and a fixed density. In a real well a noticeable share of the electrons then occupies higher subbands, which Variation 2 shows to matter already at 300 K when the barriers are finite, and also states above the barriers. Even the 10 nm well with infinite walls of Variation 2 has about 14 percent of its electrons in the second subband at 1000 K, and $\mu\approx-74$ meV in place of $-57$ meV.

\subsection*{Variation 2: do higher subbands matter at 300 K?}

\textit{Model the well by infinitely high walls a distance $W=10$ nm apart, with the same mass for the transverse motion. Estimate the share of electrons above the lowest subband and the resulting change of $\mu$.}

The transverse wave functions $\sin(j\pi z/W)$, with $j=1,2,\dots$, vanish at both walls and have energies $\hbar^2(j\pi/W)^2/2m$. Measured from the lowest one, subband $j$ begins at
\begin{equation}
\Delta_j=(j^2-1)\,\frac{\pi^2\hbar^2}{2mW^2},\qquad \Delta_2=168.4\ \mathrm{meV}.
\end{equation}
Each subband has the same $D$, and its electrons are counted as in (a), with energies measured from its own bottom. This replaces $\mu$ by $\mu-\Delta_j$:
\begin{equation}
n=Dk_BT\sum_j\ln\left(1+e^{(\mu-\Delta_j)/k_BT}\right).
\label{eq:many}
\end{equation}

Insert the one-subband value of $\mu$ to estimate the second term. Its exponent is $(28.26-168.37)/25.85=-5.42$, so the term is approximately $e^{-5.42}=0.0044$. The whole sum must equal $x=1.3821$, and the share of the second subband is therefore
\begin{equation}
\frac{0.0044}{1.3821}\approx0.3\ \mathrm{percent}.
\end{equation}

To keep the total fixed, the first term must decrease by 0.0044. Its derivative with respect to $\eta$ is $e^\eta/(1+e^\eta)=f(0)$, which gives
\begin{equation}
\delta\mu\approx-k_BT\,\frac{0.0044}{f(0)}
=-\frac{25.85\times0.0044}{0.749}\ \mathrm{meV}\approx-0.15\ \mathrm{meV}.
\end{equation}
A numerical solution of Eq.~\eqref{eq:many} with six subbands gives the same shift, $-0.15$ meV, and a share of 0.32 percent. The answer of 28 meV stands for this model well with infinitely high walls.

The conclusion depends on the height of the barriers. Finite barriers let the wave functions leak out of the well and bring the levels closer together. For the same width and mass, with barriers 230 meV high, the matching conditions of the finite square well give $\Delta_2\approx91$ meV. Equation~\eqref{eq:many} then puts about 6 percent of the electrons in the second subband and lowers $\mu$ by about 3 meV, so the infinite-wall estimate should not be carried over to a real 10 nm well. This finite well is itself idealized. A heavier barrier mass ($0.092\,m_e$) and the bending of the well bottom by the charge of the electrons and of donor sheets 5 nm outside the walls, taken separately or together, give $\Delta_2$ between 80 and 87 meV, a share of 6 to 8 percent, and a $\mu$ lower than the one-subband value by about 3 to 4 meV. The conclusion also depends on the width, because $\Delta_2\propto1/W^2$ for infinite walls. In a sufficiently wide well the second subband comes within a few $k_BT$ of $\mu$, and Eq.~\eqref{eq:many} must replace Eq.~\eqref{eq:density}. Even at $T=0$ the one-subband result requires $E_0<\Delta_2$; otherwise the second subband begins to fill before all the electrons have been placed.

\section*{Numbers as computed}
\begin{verbatim}
effective mass / electron mass        0.067
sheet density n                       1.00e+12 cm^-2
density of states D                   2.7988e+10 meV^-1 cm^-2
E0 = n/D (0 K)                        35.730 meV
E0 in joules                          5.7245e-21 J
E0 from filling explicit states       35.751 meV
side of the periodic square           2.0 micrometre
electrons in the square               40000
temperature T                         300 K
kT                                    25.852 meV
D kT                                  7.2355e+11 cm^-2
x = n/(D kT)                          1.3821
exp(x)                                3.9832
exp(x) - 1                            2.9832
eta = ln(exp(x) - 1)                  1.0930
mu at 300 K                           28.256 meV
mu at 300 K in joules                 4.5271e-21 J
mu at   77 K: formula, Fermi sum      35.6991, 35.6991 meV
mu at  300 K: formula, Fermi sum      28.2560, 28.2560 meV
mu at  600 K: formula, Fermi sum      -0.2180, -0.2180 meV
mu at 1000 K: formula, Fermi sum      -57.3842, -57.3842 meV
drop E0 - mu at 300 K                 7.474 meV
missing hole tail at 300 K            7.474 meV
slope dmu/dT at 300 K                 -0.0648 meV/K
occupation of bottom state at 300 K   0.7489
drop E0 - mu at 77 K                  0.0305 meV
leading estimate of drop at 77 K      0.0304 meV
Boltzmann value of mu at 300 K        8.365 meV
mu minus Boltzmann value at 300 K     19.891 meV
E0/2                                  17.865 meV
temperature where mu = 0              598.2 K
model well width                      10.0 nm
second minus first subband            168.37 meV
mu at 300 K with six subbands         28.104 meV
shift of mu by higher subbands        -0.152 meV
share of electrons in higher subbands 0.318 percent
\end{verbatim}
